## Problem

Hydrogen atoms on a W(110) surface are counted inside a circular probe area of radius $R=$ 5.0 nm, with standard uncertainty $\sigma_R=$ 0.2 nm. The normalised number correlation is

$$g(t)=\frac{\langle\delta N(0)\,\delta N(t)\rangle}{\langle\delta N^2\rangle},\qquad \delta N=N-\langle N\rangle .$$

The readings below were made up for this exercise and rounded as data are. Each $g$ has an independent standard uncertainty $\sigma_g=$ 0.008; temperatures and delays are taken as exact.

| Reading | $T$ (K) | $t$ (ms) | $g$ |
|---|---|---|---|
| 1 | 160 | 2.0 | 0.371 |
| 2 | 200 | 0.10 | 0.398 |
| 3 | 200 | 0.40 | 0.142 |

Infer the activation energy $E$ and prefactor $D_0$ from readings 1 and 2, with their uncertainties. Use reading 3 as a check.

**Model.** The surface is unbounded and in equilibrium, without adsorption or desorption. Density fluctuations obey linear diffusion with one scalar coefficient $D$, so isotropy is an assumption. Equal-time fluctuations are uncorrelated in space: $\langle\delta n(\mathbf r)\delta n(\mathbf r')\rangle=S\,\delta(\mathbf r-\mathbf r')$, with constant $S$. Above the tunnelling regime the model takes $D=D_0e^{-E/k_BT}$, with $D_0$ and $E$ independent of temperature.

## Solution

### 1. Correlation function

A fluctuation spreads with the diffusion kernel, so averaging over starting and end points in the circle $A$ gives

$$g(t)=\frac{1}{\pi R^2}\int_A\!\int_A\frac{e^{-|\mathbf r-\mathbf r'|^2/4Dt}}{4\pi Dt}\,d^2r\,d^2r'.$$

In Fourier space the kernel is $e^{-Dq^2t}$, and the circle contributes $\int_A e^{i\mathbf q\cdot\mathbf r}d^2r=2\pi RJ_1(qR)/q$. With $u=qR$ and $s=R^2/(2Dt)$,

$$g=2\int_0^\infty\frac{J_1^2(u)}{u}\,e^{-u^2/2s}\,du .$$

Differentiate with respect to $s$ and use Weber's integral $\int_0^\infty uJ_1^2(u)e^{-u^2/2s}du=s\,e^{-s}I_1(s)$:

$$\frac{dg}{ds}=\frac{e^{-s}I_1(s)}{s}.$$

Since $I_0'=I_1$ and $I_1'=I_0-I_1/s$, the function $-e^{-s}(I_0+I_1)$ has this derivative. The condition $g\to0$ as $s\to0$ fixes the constant:

$$\boxed{g=1-e^{-s}\,[I_0(s)+I_1(s)]}$$

For small $s$, $g=s/2-s^2/4+\dots$, so the long-time tail is $R^2/(4Dt)$.

### 2. Diffusion coefficients

Because $dg/ds>0$ for $s>0$, each reading has one root $s$. Solving numerically and using $D=R^2/(2st)$:

- Reading 1: $s_1=$ 1.23, $D_1=$ 5.06 × 10⁻¹¹ cm²/s.
- Reading 2: $s_2=$ 1.40, $D_2=$ 8.95 × 10⁻¹⁰ cm²/s.

Using the tail formula for reading 2 would multiply $D_2$ by $s_2/(2g_2)=$ 1.76. The full expression is therefore used.

### 3. Arrhenius parameters

Two temperatures determine the two parameters:

$$E=\frac{k_B\ln(D_2/D_1)}{1/T_1-1/T_2},\qquad D_0=D_1e^{E/k_BT_1}.$$

They give $E=$ 0.198 eV and $D_0=$ 8.7 × 10⁻⁵ cm²/s.

### 4. Propagation of errors

From $\ln D=2\ln R-\ln s-\ln(2t)$ and the derivative in part 1, to first order,

$$\delta\ln D_i=\frac{2\,\delta R}{R}-\frac{\delta g_i}{e^{-s_i}I_1(s_i)} .$$

The reading errors alone give $a_i=\sigma_g/[e^{-s_i}I_1(s_i)]$, that is $a_1=$ 0.037 and $a_2=$ 0.037.

The radius error is common to $D_1$ and $D_2$, so it cancels in their ratio:

$$\sigma_E=\frac{k_B\sqrt{a_1^2+a_2^2}}{1/T_1-1/T_2}=\text{0.004 eV}.$$

For the prefactor, eliminating $E$ gives

$$\delta\ln D_0=\frac{T_2\,\delta\ln D_2-T_1\,\delta\ln D_1}{T_2-T_1}.$$

The two coefficients add to 1, so the radius error enters once:

$$\sigma_{\ln D_0}^2=\frac{T_2^2a_2^2+T_1^2a_1^2}{(T_2-T_1)^2}+\frac{4\sigma_R^2}{R^2}.$$

Hence $\sigma_{\ln D_0}=$ 0.25, which corresponds to multiplying or dividing $D_0$ by 1.3.

### 5. Check with reading 3

At the same temperature, $s_3=s_2t_2/t_3=$ 0.349; neither $R$ nor $D$ is needed. The predicted correlation is 0.148, against the reading 0.142.

The error of reading 2 reaches the prediction through $\delta\ln s_3=\delta\ln s_2$. The difference between prediction and reading therefore has standard uncertainty

$$\sigma_\Delta=\sigma_g\sqrt{1+\left[\frac{e^{-s_3}I_1(s_3)}{e^{-s_2}I_1(s_2)}\right]^2}=\text{0.009}.$$

The difference is 0.006, less than one standard uncertainty, so reading 3 is consistent with the model.

**Answer:** $E=$ 0.198 ± 0.004 eV. The prefactor is $D_0=$ 8.7 × 10⁻⁵ cm²/s, with a one-standard-uncertainty interval from 6.8 × 10⁻⁵ to 1.1 × 10⁻⁴ cm²/s.